# How noisy matrices produce spurious low roots in a generalized eigenproblem: a numerical check

```python
"""Noisy generalized eigenproblem H c = E S c for a 2D exciton in a dense Gaussian basis.
Tests: matrix elements (quadrature), variational safety of consistent errors, secular
equation and bounds for spurious roots, inertia count, 1/X tail law, and the
noise/truncation bounds of eigenvalue thresholding. Units: eV and Angstrom."""
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants as C
from scipy.linalg import eigh, eig
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(7)
mu, eps_r, n, a0, beta = 0.25, 5.0, 16, 0.002, 1.5
kin = C.hbar**2 / (2 * mu * C.m_e) / C.e * 1e20        # hbar^2/2mu, eV A^2
coul = C.e / (4 * np.pi * C.epsilon_0 * eps_r) * 1e10  # eV A
E_exact = -4 * C.physical_constants['Rydberg constant times hc in eV'][0] * mu / eps_r**2
expo = a0 * beta**np.arange(n)

# exact state by substitution: exp(-kappa r), kappa = coul/kin
r, t_, v_ = sp.symbols('r t v', positive=True)
psi = sp.exp(-v_ / t_ * r)
assert sp.simplify((-t_ * sp.diff(r * sp.diff(psi, r), r) / r - v_ * psi / r) / psi + v_**2 / t_) == 0
assert abs(-coul**2 / kin / E_exact - 1) < 1e-8

def build(a, sqrt, pi):
    S = [[2 * sqrt(x * y) / (x + y) for y in a] for x in a]
    H = [[(kin * 4 * x * y / (x + y) - coul * sqrt(pi * (x + y))) * S[i][j]
          for j, y in enumerate(a)] for i, x in enumerate(a)]
    return H, S

H, S = map(np.array, build(expo, np.sqrt, np.pi))
for i, j in [(0, 0), (2, 9), (15, 15), (5, 14)]:
    x, y = expo[i], expo[j]
    w = lambda q: 4 * np.sqrt(x * y) * q * np.exp(-(x + y) * q * q)  # norms times 2 pi r
    R = 8 / np.sqrt(x + y)
    assert abs(quad(w, 0, R, epsabs=1e-12)[0] - S[i, j]) < 1e-9
    assert abs(quad(lambda q: w(q) * (4 * kin * x * y * q * q - coul / q), 0, R,
                    epsabs=1e-12)[0] - H[i, j]) < 1e-8

# exact pencil at 40 digits
mp.mp.dps = 40
Hm, Sm = map(mp.matrix, build([mp.mpf(float(x)) for x in expo], mp.sqrt, mp.pi))
sm, Um = mp.eigsy(Sm)
Xm = Um * mp.diag([1 / mp.sqrt(z) for z in sm])
hm = Xm.T * Hm * Xm
Em, Ym = mp.eigsy((hm + hm.T) / 2)
tof = lambda M: np.array(M.tolist(), dtype=float)
sv, U, E, Y = tof(sm).ravel(), tof(Um), tof(Em).ravel(), tof(Ym)
o1, o2 = np.argsort(sv), np.argsort(E)
sv, U, E, Y = sv[o1], U[:, o1], E[o2], Y[o1][:, o2]
X = U / np.sqrt(sv)
s, u, E0, gap, W = sv[0], U[:, 0], E[0], E[1] - E[0], E[-1] - E[0]
c0, g, p = X @ Y[:, 0], (U * np.sqrt(sv)) @ Y[:, 0], Y[0]**2
eps_u = p @ E
assert abs(u @ H @ u / s / eps_u - 1) < 1e-5
assert 0 < E0 - E_exact < 0.03 * abs(E_exact)
print(f"inputs: mu={mu} m_e, eps={eps_r}, n={n}, a0={a0} A^-2, beta={beta}, a_max={expo[-1]:.4f} A^-2")
print(f"hbar^2/2mu={kin:.5f} eV A^2, e^2/(4pi eps0 eps)={coul:.5f} eV A, kappa={coul/kin:.5f} A^-1")
print(f"E_exact={E_exact:.6f} eV, E0={E0:.6f} eV, E0-E_exact={1e3*(E0-E_exact):.4f} meV")
print(f"E1-E0={gap:.5f} eV, W={W:.2f} eV, |c0|^2={c0@c0:.4e}")
print("eig(S) 1-8 :", " ".join(f"{z:.2e}" for z in sv[:8]))
print("eig(S) 9-16:", " ".join(f"{z:.2e}" for z in sv[8:]))
print(f"s={s:.4e}, eps_u={eps_u:.3f} eV, s(eps_u-E0)={s*(eps_u-E0):.4e} eV, p_0={p[0]:.3e}")

# consistent error: exact matrices of a jittered basis stay variational
low, dS_min = [], np.inf
for _ in range(50):
    Hj, Sj = map(np.array, build(expo * (1 + 1e-3 * rng.standard_normal(n)), np.sqrt, np.pi))
    low.append(eigh(Hj, Sj, eigvals_only=True)[0])
    dS_min = min(dS_min, np.linalg.norm(Sj - S, 2))
assert dS_min > 1e3 * s and min(low) > E_exact
print(f"jitter 1e-3, 50 draws: min|dS|={dS_min:.2e}, lowest root {min(low):.6f} eV")

# rank-one noise: secular equation against direct diagonalization
eta = 2 * s * (eps_u - E0)
P = np.outer(u, u)
print(f"rank-one noise eta={eta:.4e} eV; etaS/s, D_low, D_secular, D_diag, D_up (eV), |c|^2, true E (eV)")
for f in (0.0, 0.5, 0.9, 0.99):
    etaS = f * s
    Ht, St = H - (eta + E0 * etaS) * P, S - etaS * P
    ev, vec = eigh(Ht, St)
    D, c = E0 - ev[0], vec[:, 0]
    Dsec = brentq(lambda d: (eta + d * etaS) / s * np.sum(p / (E - E0 + d)) - 1, 1e-9, 1e8, xtol=1e-10)
    lo, hi = (eta - s * (eps_u - E0)) / (s - etaS), eta / (s - etaS)
    assert abs(D / Dsec - 1) < 1e-3      # double rounding ~1e-14 over s-etaS ~1e-10
    assert lo < D < hi
    for d, cnt in ((D / 2, 1), (2 * D, 0)):  # inertia count
        assert np.sum(np.linalg.eigvalsh(X.T @ (Ht - (E0 - d) * St) @ X) < 0) == cnt
    true_E = c @ H @ c / (c @ S @ c)
    assert true_E > E0
    print(f"  {f:.2f} {lo:.2f} {Dsec:.2f} {D:.2f} {hi:.2f} {c@c:.3e} {true_E:.2f}")

# random symmetric noise, off-diagonal std sigma, diagonal sqrt(2) sigma
sigS, sigH = 1e-8, 1e-6
def goe(sig):
    A = rng.standard_normal((n, n))
    return sig * (A + A.T) / np.sqrt(2)
nrm = lambda A: np.max(np.abs(np.linalg.eigvalsh(A)))
noise = [(goe(sigH), goe(sigS)) for _ in range(2000)]
indef = cplx = spur = spur_pd = deep = 0
for dH, dS in noise:
    z = eig(X.T @ (H + dH) @ X, X.T @ (S + dS) @ X, right=False)  # congruence keeps roots
    z = z[np.isfinite(z)]
    real = np.abs(z.imag) < 1e-9 * (1 + np.abs(z))
    lowest, smin = z[real].real.min(), np.linalg.eigvalsh(S + dS)[0]
    D = E0 - lowest
    assert D * s <= nrm(dH - lowest * dS) * (1 + 1e-6)
    if smin > 0:
        assert real.all() and D * smin <= nrm(dH - E0 * dS) * (1 + 1e-4)
    indef += smin <= 0; cplx += not real.all(); spur += D > 1
    spur_pd += (D > 1 and smin > 0); deep += lowest < -1000
N = len(noise)
assert spur / N > 0.02
etaS_m = np.mean([nrm(b) for a, b in noise]); eta_m = np.mean([nrm(a - E0 * b) for a, b in noise])
print(f"random noise: sigS={sigS}, sigH={sigH} eV, {N} draws, mean etaS={etaS_m:.3e}, mean eta(E0)={eta_m:.3e} eV")
print(f"fractions: S~ indefinite {indef/N:.4f}, complex roots {cplx/N:.4f}")
print(f"fractions: root >1 eV below E0 {spur/N:.4f}, same with S~>0 {spur_pd/N:.4f}, root<-1000 eV {deep/N:.4f}")

# tail law of the one-direction model
sa, sb, m0 = np.sqrt(2) * sigH, np.sqrt(2) * sigS, s * eps_u
absm = sa * np.sqrt(2 / np.pi) * np.exp(-m0**2 / (2 * sa**2)) + m0 * (1 - 2 * norm.cdf(-m0 / sa))
coef = norm.pdf(-s, scale=sb) * absm
q = (m0 + sa * rng.standard_normal(2000000)) / (s + sb * rng.standard_normal(2000000))
mc = np.mean(q < -5000)
assert abs(mc / (coef / 5000) - 1) < 0.06   # ~1% sampling, ~1% next order in 1/X
print(f"tail: p_b(-s)={norm.pdf(-s, scale=sb):.4e}, E|m|={absm:.4e} eV, coefficient={coef:.3f} eV")
print(f"P(q<-5000 eV): formula {coef/5000:.5f}, Monte Carlo {mc:.5f}; formula at 1000 eV {coef/1000:.4f}")

# thresholding scan
taus = 10.0**np.arange(-9, -1)
tol = 1e-7  # eV; rounding is about 1e-16 |H| |x|^2
rows = np.zeros((500, len(taus), 5))
for k, (dH, dS) in enumerate(noise[:500]):
    st, V = np.linalg.eigh(S + dS)
    etaS, eta0 = nrm(dS), nrm(dH - E0 * dS)
    for j, tau in enumerate(taus):
        keep = st > tau
        Z = V[:, keep] / np.sqrt(st[keep])
        Et = np.linalg.eigvalsh(Z.T @ (H + dH) @ Z)[0]
        M, b = Z.T @ S @ Z, Z.T @ g
        EV = eigh(Z.T @ H @ Z, M, eigvals_only=True)[0]
        sin2 = max(1 - b @ np.linalg.solve(M, b), 0.0)
        T, Nz, bound = EV - E0, Et - EV, nrm(dH - EV * dS) / tau
        assert gap * sin2 - tol <= T <= W * sin2 / (1 - sin2) + tol
        assert abs(Nz) <= bound and Et >= E0 - eta0 / tau
        assert sin2 <= (tau + etaS) * np.sum((V[:, ~keep].T @ c0)**2) + 1e-10
        rows[k, j] = keep.sum(), sin2, T, Nz, bound
assert np.all(np.diff(rows[:, :, 2], axis=1) > -tol)
rms = lambda a: np.sqrt(np.mean(a**2, axis=0))
total = rms(rows[:, :, 2] + rows[:, :, 3])
print("500 draws: tau, kept, sin^2, gap*sin^2, T, W*tan^2 (means; eV)")
for j, tau in enumerate(taus):
    s2 = rows[:, j, 1]
    print(f"  {tau:.0e} {rows[:, j, 0].mean():.2f} {s2.mean():.3e} {gap*s2.mean():.3e} "
          f"{rows[:, j, 2].mean():.3e} {W*np.mean(s2/(1-s2)):.3e}")
print("tau, rms N, min N, mean eta/tau, rms(E~-E0) (eV)")
for j, tau in enumerate(taus):
    print(f"  {tau:.0e} {rms(rows[:, j, 3]):.3e} {rows[:, j, 3].min():.3e} "
          f"{rows[:, j, 4].mean():.3e} {total[j]:.3e}")
best = int(np.argmin(total))
assert 0 < best < len(taus) - 1
A = W * (c0 @ c0)
print(f"best tau={taus[best]:.0e}, rms error={total[best]:.3e} eV")
print(f"bound balance: W|c0|^2={A:.3e} eV, tau*={np.sqrt(eta_m/A):.2e}, value={2*np.sqrt(eta_m*A):.3e} eV")

# first-order noise shift at fixed V against a central difference
dH, dS = noise[0]
st, V = np.linalg.eigh(S + dS)
Z = V[:, st > 1e-5] / np.sqrt(st[st > 1e-5])
Hp, Sp, dHp, dSp = (Z.T @ B @ Z for B in (H, S, dH, dS))
ev, vec = eigh(Hp, Sp)
x = Z @ vec[:, 0]
first = x @ (dH - ev[0] * dS) @ x
root = lambda lam: eigh(Hp + lam * dHp, Sp + lam * dSp, eigvals_only=True)[0]
fd = (root(0.1) - root(-0.1)) / 0.2
assert abs(fd - first) < 1e-3 * abs(first) + 1e-9
print(f"draw 0, tau=1e-5: |x|^2={x@x:.3e}, first order={first:.4e} eV, difference quotient={fd:.4e} eV")
print(f"draw 0, tau=1e-5: full N={root(1.0)-ev[0]:.4e} eV, T={ev[0]-E0:.4e} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
inputs: mu=0.25 m_e, eps=5.0, n=16, a0=0.002 A^-2, beta=1.5, a_max=0.8758 A^-2
hbar^2/2mu=15.23993 eV A^2, e^2/(4pi eps0 eps)=2.87993 eV A, kappa=0.18897 A^-1
E_exact=-0.544228 eV, E0=-0.542599 eV, E0-E_exact=1.6285 meV
E1-E0=0.49609 eV, W=198.01 eV, |c0|^2=1.3371e+02
eig(S) 1-8 : 1.03e-08 7.29e-08 4.04e-07 1.96e-06 8.71e-06 3.65e-05 1.46e-04 5.67e-04
eig(S) 9-16: 2.14e-03 7.88e-03 2.85e-02 1.01e-01 3.55e-01 1.22e+00 3.93e+00 1.04e+01
s=1.0309e-08, eps_u=44.972 eV, s(eps_u-E0)=4.6922e-07 eV, p_0=1.349e-06
jitter 1e-3, 50 draws: min|dS|=1.46e-03, lowest root -0.542600 eV
rank-one noise eta=9.3844e-07 eV; etaS/s, D_low, D_secular, D_diag, D_up (eV), |c|^2, true E (eV)
  0.00 45.51 59.14 59.14 91.03 8.954e+07 23.29
  0.50 91.03 111.18 111.18 182.06 1.778e+08 28.08
  0.90 455.15 491.92 491.92 910.30 9.156e+08 38.11
  0.99 4551.49 4599.52 4599.53 9102.97 9.603e+09 44.02
random noise: sigS=1e-08, sigH=1e-06 eV, 2000 draws, mean etaS=7.567e-08, mean eta(E0)=7.562e-06 eV
fractions: S~ indefinite 0.2780, complex roots 0.1095
fractions: root >1 eV below E0 0.7020, same with S~>0 0.5455, root<-1000 eV 0.0265
tail: p_b(-s)=2.1627e+07, E|m|=1.1885e-06 eV, coefficient=25.704 eV
P(q<-5000 eV): formula 0.00514, Monte Carlo 0.00500; formula at 1000 eV 0.0257
500 draws: tau, kept, sin^2, gap*sin^2, T, W*tan^2 (means; eV)
  1e-09 15.73 3.682e-07 1.826e-07 5.580e-06 7.290e-05
  1e-08 15.46 7.233e-07 3.588e-07 1.082e-05 1.432e-04
  1e-07 14.03 1.426e-06 7.074e-07 5.707e-05 2.823e-04
  1e-06 13.00 2.010e-06 9.973e-07 1.099e-04 3.981e-04
  1e-05 11.00 2.824e-06 1.401e-06 2.628e-04 5.591e-04
  1e-04 10.00 3.478e-06 1.725e-06 3.710e-04 6.887e-04
  1e-03 8.00 5.862e-06 2.908e-06 6.642e-04 1.161e-03
  1e-02 6.00 1.024e-05 5.078e-06 1.075e-03 2.027e-03
tau, rms N, min N, mean eta/tau, rms(E~-E0) (eV)
  1e-09 9.409e+01 -7.815e+02 7.585e+03 9.409e+01
  1e-08 3.379e+01 -2.342e+02 7.585e+02 3.379e+01
  1e-07 8.847e-02 -1.395e+00 7.585e+01 8.847e-02
  1e-06 3.955e-06 -1.598e-05 7.585e+00 1.096e-04
  1e-05 5.447e-07 -1.879e-06 7.585e-01 2.628e-04
  1e-04 2.986e-07 -8.765e-07 7.585e-02 3.710e-04
  1e-03 1.990e-07 -7.213e-07 7.585e-03 6.642e-04
  1e-02 1.930e-07 -5.875e-07 7.585e-04 1.075e-03
best tau=1e-06, rms error=1.096e-04 eV
bound balance: W|c0|^2=2.648e+04 eV, tau*=1.69e-05, value=8.949e-01 eV
draw 0, tau=1e-5: |x|^2=4.015e-01, first order=4.2922e-07 eV, difference quotient=4.2922e-07 eV
draw 0, tau=1e-5: full N=4.2751e-07 eV, T=2.6283e-04 eV
ALL CHECKS PASSED
```
